# Tafel slopes and orders under Temkin adsorption: comments on the dropped coverage factor

## The lines under comment

**Premises.** Hydrogen is adsorbed in the step $\mathrm{H^+ + e^- + {*} \rightleftharpoons H_{ads}}$, which stays in equilibrium. A slow one-way step then removes it. The sites are equivalent, hold at most one atom each and are occupied at random with coverage $\theta$. The standard free energy of adsorption rises as $gRT\theta$. $E$ is the electrode potential against a fixed reference, $f=F/RT$, and $c$ is the proton concentration divided by its standard value, with activity set equal to $c$. Changes of $E$ act in full across the interface.

**Conventions.** The cathodic rate $v$ is positive. The transfer coefficient is $\alpha=-f^{-1}(\partial\ln v/\partial E)_c$, the Tafel slope is the positive quantity $b=(\ln 10)RT/(\alpha F)$, and the order is $(\partial\ln v/\partial\ln c)_E$.

**Result.** For coverages between 0.2 and 0.8 the isotherm is written as

$$g\theta=-fE+\ln c+\text{const}. \tag{1}$$

With symmetry factors $\beta$ for the potential and $\gamma$ for the adsorption energy, the removal steps then have these coefficients:

| Slow step | $\alpha$ | Order |
|---|---|---|
| Electrochemical desorption, $\mathrm{H_{ads}+H^++e^-\to H_2}$ | $\beta+\gamma$ | $1+\gamma$ |
| Activated recombination, $\mathrm{2H_{ads}\to H_2}$ | $2\gamma$ | $2\gamma$ |
| Non-activated recombination ($\gamma=1$) | $2$ | $2$ |

At 298.15 K and with the assumed values $\beta=$ 0.5 and $\gamma=$ 0.5, the first two steps have $b=$ 59.2 mV. The third has $b=$ 29.6 mV.

The assumption examined below is that logarithms of $\theta$ and $1-\theta$ may be treated as constants.

## Comment 1, at equation (1): the first omission

The chemical potential of the adsorbed atom contains $gRT\theta$ and, from random occupation, $RT\ln[\theta/(1-\theta)]$. Equilibrium of the adsorption step therefore gives

$$x\equiv -fE+\ln c+\ln K=g\theta+\ln\frac{\theta}{1-\theta}, \tag{2}$$

where $K$ is the equilibrium constant at $\theta\to0$ and $E=0$. Equation (1) follows when the last logarithm is replaced by a constant.

Differentiation of (2) shows what this replacement costs. With $s=\theta(1-\theta)$,

$$\frac{dx}{d\theta}=g+\frac1s,\qquad \frac{d\theta}{dx}=\frac{s}{1+gs}. \tag{3}$$

Equation (1) has $d\theta/dx=1/g$ instead. The two agree to leading order when $gs\gg1$, so the condition concerns the product $gs$, and a middle coverage alone does not secure it.

## Comment 2, at "symmetry factors": where $\gamma$ enters

Repulsion raises the free energy of each adsorbed atom by $gRT\theta$. Let the transition state be raised by the fraction $1-\gamma$ of this amount per atom removed. The barrier to removal then falls by $\gamma gRT\theta$ per atom, and the rates are

$$v_1=k_1c\,\theta\,e^{\gamma g\theta}e^{-\beta fE},\qquad v_2=k_2\theta^2e^{2\gamma g\theta} \tag{4}$$

for electrochemical desorption and recombination.

"Non-activated" refers to the reverse of recombination: the transition state has the energy of the free molecule. It is then not raised by coverage, which means $\gamma=1$. The forward step still has to supply the energy of desorption, and its rate carries the full factor $e^{2g\theta}$.

## Comment 3, at the values of $\alpha$: the second omission

Inserting (1) into (4) gives the tabulated coefficients if the factors $\theta$ and $\theta^2$ are also taken as constant. There are thus two omissions, one in the isotherm and one in the rate.

They can be undone together without approximation. Equation (2) gives $e^{g\theta}=e^{x}(1-\theta)/\theta$, and (4) becomes

$$v_1=k_1K^{\gamma}c^{1+\gamma}e^{-(\beta+\gamma)fE}\,\theta^{1-\gamma}(1-\theta)^{\gamma}, \tag{5}$$

$$v_2=k_2K^{2\gamma}c^{2\gamma}e^{-2\gamma fE}\left[\theta^{1-\gamma}(1-\theta)^{\gamma}\right]^2. \tag{6}$$

The tabulated slopes and orders stand in front. What they leave out is the single factor

$$\Phi=\theta^{1-\gamma}(1-\theta)^{\gamma}.$$

The assumption enters the derivation here, as $\Phi=\text{const}$.

## Comment 4: the correction when $\Phi$ is allowed to vary

The logarithmic derivative of $\Phi$ with respect to coverage is

$$\frac{d\ln\Phi}{d\theta}=\frac{1-\gamma}{\theta}-\frac{\gamma}{1-\theta}=\frac{1-\gamma-\theta}{s}.$$

Multiplication by $d\theta/dx$ from (3) gives

$$\delta\equiv\frac{d\ln\Phi}{dx}=\frac{1-\gamma-\theta}{1+gs}. \tag{7}$$

At constant $c$, $dx=-f\,dE$. The corrected coefficients are therefore

$$\alpha_1=\beta+\gamma+\delta,\qquad \alpha_2=2\gamma+2\delta. \tag{8}$$

Expansion of (7) in $1/g$ at fixed coverage gives the first correction,

$$\delta^{(1)}=\frac{1-\gamma-\theta}{g\,\theta(1-\theta)}. \tag{9}$$

Since $1/(gs)>1/(1+gs)$, the first correction has the right sign and overstates the magnitude, by the factor $1+1/(gs)$.

The correction vanishes at $\theta=1-\gamma$, where $\Phi$ has its maximum. For $\gamma=1/2$ this is half coverage. For $\gamma=1$ it is $\theta=0$, so the non-activated step has a negative correction at every coverage between 0 and 1.

## Comment 5: why one omission must not be repaired alone

Suppose the logarithm is restored in the isotherm while the factor $\theta$ in $v_1$ is still held constant. Then

$$\alpha_1=\beta+\gamma-\frac{\gamma}{1+gs}.$$

Suppose instead that $\theta$ is restored in the rate while the linear isotherm (1) is kept, with its constant chosen to give the same coverage at the point considered. Then

$$\alpha_1=\beta+\gamma+\frac{1}{g\theta}.$$

To first order in $1/g$ the two changes are $-\gamma/(gs)$ and $(1-\theta)/(gs)$. Their sum is (9), and at $\theta=1-\gamma$ they cancel.

For a number, take as model electrode the (111) face of a platinum contact film with an assumed $g=$ 12. The standard free energy of adsorption then rises by 308 meV per atom from empty to full coverage. At half coverage and $\beta=\gamma=1/2$, repairing the isotherm alone gives a slope of 67.6 mV, and repairing the rate alone gives 50.7 mV. Repairing both returns 59.2 mV.

## Comment 6: the size of the correction on the model electrode

Because $s=1/4-(\theta-1/2)^2$, the expansion parameter $1/(gs)$ is smallest at half coverage, where it is 0.333. It reaches 0.521 at both ends of the coverage range.

The table gives the change of $\alpha$ from the first correction, the change from the full expression, and the slope that follows from the full expression. The changes are $\delta$ for desorption and $2\delta$ for recombination.

| Slow step | $\theta$ | First correction to $\alpha$ | Full correction to $\alpha$ | $b$ / mV |
|---|---|---|---|---|
| Electrochemical desorption, $\beta=\gamma=1/2$ | 0.2 | 0.156 | 0.103 | 53.6 |
| | 1/2 | 0 | 0 | 59.2 |
| | 0.8 | −0.156 | −0.103 | 65.9 |
| Activated recombination, $\gamma=1/2$ | 0.2 | 0.312 | 0.205 | 49.1 |
| | 1/2 | 0 | 0 | 59.2 |
| | 0.8 | −0.312 | −0.205 | 74.5 |
| Non-activated recombination, $\gamma=1$ | 0.2 | −0.208 | −0.137 | 31.8 |
| | 1/2 | −0.333 | −0.250 | 33.8 |
| | 0.8 | −0.833 | −0.548 | 40.7 |

In all three cases $\alpha$ falls as coverage grows. For $\gamma=1/2$, put $u=\theta-1/2$. Then $\delta=-u/(1+g/4-gu^2)$, which decreases with $u$ between empty and full coverage. For $\gamma=1$, the derivative of $\theta/(1+gs)$ is $(1+g\theta^2)/(1+gs)^2$, which is positive. The end rows therefore bound the slopes in the whole range.

On this model the largest slope of non-activated recombination lies below the smallest slope of activated recombination. The correction shifts the two values without making their ranges overlap.

## Comment 7: a slope taken across the whole range

A straight line drawn between the two ends of a Tafel plot averages $\alpha$ over $x$. By (5) and (6), this average differs from the uncorrected coefficient by the change of $\ln\Phi$, or of $2\ln\Phi$, divided by the change of $x$.

For $\gamma=1/2$, $\Phi=\sqrt{\theta(1-\theta)}$ has the same value at coverages 0.2 and 0.8. The end-to-end slope is then the uncorrected 59.2 mV, although the local slope varies. The correction appears as a bow: at half coverage the desorption rate lies 0.0969 decades above the straight line, while the rate changes by 4.33 decades from end to end.

For $\gamma=1$, $\Phi=1-\theta$ falls steadily, and the line is tilted as well as bent. With $\theta_a$ and $\theta_b$ the lower and upper ends of the range and $\Delta x$ the change of $x$ between them,

$$\bar\alpha_2=2-\frac{2}{\Delta x}\ln\frac{1-\theta_a}{1-\theta_b}.$$

The end-to-end slope is 34.4 mV, against the uncorrected 29.6 mV.

## Comment 8, at the orders: what is held constant

At constant $E$, $dx=d\ln c$. The order of electrochemical desorption becomes $1+\gamma+\delta$, and that of recombination becomes $2\gamma+2\delta$. With $\gamma=1/2$ on the model electrode, the desorption order runs from 1.60 at the lower end of the range to 1.40 at the upper end, passing through 3/2 at half coverage.

At constant overpotential $\eta=E-E_{\mathrm{eq}}$ the correction drops out of the order. At fixed hydrogen pressure and temperature, the Nernst equation gives $fE_{\mathrm{eq}}=\ln c+\text{const}$. Then $x=-f\eta+\text{const}$, so a change of $c$ leaves $\theta$ and $\Phi$ unchanged. Equation (4) gives the order $1-\beta$ for electrochemical desorption and 0 for recombination, whatever the value of $g$.

## Comment 9: the cancellation does not extend to the isotherm

The potential range that belongs to the coverage range follows from (2):

$$|\Delta E|=\frac{RT}{F}\left[g(\theta_b-\theta_a)+\ln\frac{\theta_b(1-\theta_a)}{\theta_a(1-\theta_b)}\right].$$

On the model electrode this is 256 mV. The linear isotherm (1) gives 185 mV.

At half coverage the true $|d\theta/dE|$ is 0.750 times the value from (1), by (3). At the same point, with $\gamma=1/2$, the Tafel slope has no correction. An uncorrected Tafel slope therefore does not show that the linear isotherm holds: it shows that $\Phi$ is stationary.